Splitting a 60° interfacial dislocation on (001) into three components

**Question**

I am working on misfit dislocations in a strained film on a cubic (001) substrate. The exercise says that the interface contains a "60-degree dislocation" and asks for its screw component, its edge component in the interface, and its component normal to the interface, all in terms of the Burgers vector length b.

The screw part seems easy: b cos 60° = b/2. The rest must then be edge, b sin 60° = 0.866b. But I can't see how to divide that between the in-plane and the normal direction. I could tilt the edge part by any angle about the dislocation line and the dislocation would still be "60-degree". What fixes the tilt? And why does anyone need the three parts separately, if b is one vector?

**Answer**

Your objection is right: the 60° angle alone does not determine the split. The missing information is the crystal lattice and the line direction. In the case below they leave two possible glide planes, equally inclined to the interface, and this fixes the sizes of the components. I take the exercise to mean a face-centred cubic lattice, which is also the translation lattice of silicon, germanium and the zincblende semiconductors, with a perfect dislocation lying along a <110> direction in the (001) interface.

**Which Burgers vectors are possible**

Let a be the cube edge. Every lattice vector has the form (a/2)[h k q], where h, k, q are integers with an even sum. If just one of them is nonzero, it must be even, so the vector has length a or more. The shortest choice has two entries equal to ±1 and one equal to 0. There are twelve such vectors, written a/2<110>, and their length is

b = (a/2)√(1 + 1) = a/√2.

Choose three perpendicular unit vectors:

l = [1 1 0]/√2, along the dislocation line
m = [1 −1 0]/√2, in the interface, across the line
n = [0 0 1], normal to the interface

Of the twelve vectors, ±(a/2)[1 1 0] are parallel to l, so they belong to screw dislocations. The vectors ±(a/2)[1 −1 0] are parallel to m and give pure edge dislocations, with b in the interface. The other eight have a nonzero third entry, and these are the 60° ones.

**The three components**

Take one of the eight, b = (a/2)[1 0 1]. Its components are dot products:

b·l = (a/2)(1 + 0 + 0)/√2 = a/(2√2)
b·m = (a/2)(1 − 0 + 0)/√2 = a/(2√2)
b·n = (a/2)(1) = a/2

Now remove a by means of a = √2 b:

screw: a/(2√2) = √2 b/(2√2) = b/2
in-plane edge: a/(2√2) = b/2
normal: a/2 = √2 b/2 = b/√2

The squares add up as they must:

b²/4 + b²/4 + b²/2 = b².

The other seven vectors give the same magnitudes. All eight have the form (a/2)[s 0 t] or (a/2)[0 s t], with s and t each +1 or −1. The dot product with l is sa/(2√2) in both families. The one with m is sa/(2√2) in the first family and −sa/(2√2) in the second. The one with n is ta/2. Only the signs differ. Reversing the line direction turns a 60° angle into 120°, which is again a matter of sign.

**Where your missing angle comes from**

A dislocation glides on the plane that contains both its line and its Burgers vector. The normal to that plane is along

[1 1 0] × [1 0 1] = [1 −1 −1],

so the glide plane is one of the {111} planes. Its angle φ with the (001) interface is the angle between the two plane normals:

cos φ = |[1 −1 −1]·[0 0 1]|/√3 = 1/√3, so φ = 54.7° and sin φ = √(2/3).

The edge part of b has length b sin 60° = √3 b/2. It lies in the glide plane and is perpendicular to the line, so it rises from the interface at the angle φ. Therefore

in-plane edge = (√3 b/2) cos φ = (√3 b/2)(1/√3) = b/2
normal = (√3 b/2) sin φ = (√3 b/2)√(2/3) = b/√2

This agrees with the dot products and shows what you lacked: the tilt of the edge part is the tilt of the glide plane.

**A case where the familiar numbers fail**

Put the same kind of dislocation in a (111) interface, with line [1 −1 0] and b = (a/2)[1 0 −1]. The angle between them is still 60°, since

cos β = (1 + 0 + 0)/(√2·√2) = 1/2.

But b·[1 1 1] = 0, so b lies in the interface. Then φ = 0, and the components are b/2, √3 b/2 = 0.866b and 0. The same line with b = (a/2)[1 0 1] is also a 60° dislocation, but it glides on an inclined {111} plane and gives b/2, √3 b/6 = 0.289b and √(2/3) b = 0.816b. In a (111) interface the lattice and the line therefore leave two different splits, and b itself must be named. The result b/2, b/2, b/√2 thus belongs to the (001) interface with inclined {111} glide, not to the label "60-degree".

**Why the components matter separately**

Suppose many identical parallel lines lie in the interface at spacing p. Let x run across the lines and y along the interface normal, and let u be the displacement. Draw a rectangular circuit around N of the lines, with one long side in the film and the other in the substrate. With a suitable sign convention, the displacement gathered on going once round, anticlockwise, is N times the Burgers vector.

The distortion repeats with period p. The two short sides are Np apart, so they see the same distortion but are traversed in opposite directions, and their contributions cancel. The long sides remain. Each has length Np, and the upper one is traversed backwards:

Np⟨∂u_i/∂x⟩(substrate) − Np⟨∂u_i/∂x⟩(film) = N b_i

Here ⟨…⟩ is the average along x and i labels the component. Dividing by Np gives

⟨∂u_i/∂x⟩(substrate) − ⟨∂u_i/∂x⟩(film) = b_i/p.

Each component now has its own job:

- The in-plane edge part changes ∂u_x/∂x, which is a stretch across the lines. This is what relieves misfit.
- The normal part changes ∂u_y/∂x, a slope. It tilts the film relative to the substrate.
- The screw part changes the displacement along the line as one moves across the lines, which is a shear combined with a rotation about the normal.

I also summed the isotropic elastic fields of a long finite row, 200,000 lines to each side of the centre, at heights ±3p. In units of b_i/p, the jump in stretch was 0.99998 from the in-plane edge part and 0.00000 from each of the other two. The small shortfall comes from cutting off the row: a line at distance x contributes a gradient of order b·3p/x², and the missing lines together leave a relative error of order 10⁻⁵.

So a 60° dislocation relieves misfit across its line with only half of its Burgers vector. A 90° dislocation with b = (a/2)[1 −1 0] uses all of it. One array also relieves misfit in one direction only. Equal misfit in both in-plane directions needs a second array, running along [1 −1 0].

The signs matter too. Misfit of a given sign selects the four variants with one sign of b·m. Among these four, two have positive and two have negative screw parts, and the same holds for the normal parts. An equal mixture therefore relieves misfit with no average tilt or shear from the array. If the positive and negative normal parts do not balance, the film tilts.

**How many dislocations are needed**

Define the misfit with the unstrained lattice constants:

f = (a_film − a_sub)/a_sub.

Projected onto m, lattice points are separated by multiples of

d = a/(2√2) = b/2,

because the coordinates in units of a are multiples of 1/2, and the projection is their difference divided by √2. The in-plane edge part of a 60° dislocation therefore ends one plane of spacing d.

Let the film have the larger lattice constant and be fully relaxed. Between neighbouring dislocations there are M film planes and M + 1 substrate planes:

p = M d_film = (M + 1) d_sub.

Solving the second equality for M gives M = d_sub/(d_film − d_sub). Since (d_film − d_sub)/d_sub = f, this is M = 1/f, and

p = d_film/f = b_film/(2f).

Using the substrate's b instead would change p by a fraction of about f, which is small here. For 90° dislocations two planes end at each line, so the spacing for full relief is b_film/f, twice as large.

**Numbers for a silicon–germanium film**

Take a fully relaxed Si0.8Ge0.2 film on Si(001). As assumed inputs, set the lattice constants to 0.5431 nm for Si and 0.5658 nm for Ge. Four digits are kept because the misfit comes from their small difference, not as a claim of measured accuracy. Linear interpolation gives

a_film = 0.5431 + 0.20 × (0.5658 − 0.5431) = 0.5476 nm
f = 0.00454/0.5431 = 0.00836, or 0.836%

For the film lattice:

b = 0.5476/√2 = 0.3872 nm
screw = 0.1936 nm
in-plane edge = 0.1936 nm
normal = 0.2738 nm

The line spacing for full relief is

p = 0.1936/0.00836 = 23.2 nm,

against 46.3 nm for 90° dislocations at the same misfit. If all the normal parts in one array had the same sign, the tilt from that array would be

arctan(0.2738/23.2) = 0.68°.

Two of the four relieving variants share each sign, so either of them alone, or any mixture of the two, gives this tilt. An equal mixture of all four gives zero. The second array tilts the film about the perpendicular axis. If it too has normal parts of one sign, the two slopes add at right angles and the total tilt is about √2 × 0.68° ≈ 0.96°.

**How far a real film departs from this**

The component ratios follow from geometry, but the spacing depends on material data and on how completely the film relaxes. The real Si–Ge lattice constant lies slightly below the straight line between the elements. With a rough bowing parameter of 0.0027 nm, multiplied by 0.20 × 0.80, the misfit falls to 0.756% and the spacing rises to 25.6 nm, a change of 10%. If only 90% of the original misfit is relieved, the spacing becomes 23.16/0.90 = 25.7 nm. Heating from 300 to 800 K, with rough mean expansion coefficients of 3.6 × 10⁻⁶ and 6.7 × 10⁻⁶ per K for Si and Ge, adds about 0.03% to the misfit, or 4% of its value. These changes were made one at a time. Bowing and 90% relief together give 25.58/0.90 = 28.4 nm, so for a nearly fully relaxed film the example supports only a spacing of roughly 25 nm, uncertain by a few nanometres. The 90% is an assumed figure that needs a thick film. A rough equilibrium force balance (Matthews–Blakeslee) gives no misfit dislocations below about 12 nm thickness, about two-thirds relief with a spacing near 35 nm at 50 nm, and 90% relief only at a few hundred nanometres. Films that have not reached equilibrium have wider spacings still.

The cubic ratios themselves shift a little while the film is still strained. A coherent film takes the substrate's in-plane lattice constant, which is a strain of about −f. Its free surface leaves the normal stress zero, so in isotropic elasticity the normal strain is 2νf/(1 − ν), where ν is Poisson's ratio. With ν = 0.25, the normal part of b is larger than in silicon by the factor

(1 + 0.00836)(1 + 0.667 × 0.00836) = 1.014.

The in-plane parts keep their silicon values, so the correction to the ratio is 1.4% in this isotropic estimate. For a cubic (001) film the factor 0.667 is replaced by 2C12/C11, about 0.77 for silicon and this alloy, which gives 1.5% at the same misfit and 1.3% with the bowed misfit.

**What if the dislocation splits?**

A perfect dislocation of this kind can split on its glide plane into two partial dislocations joined by a stacking fault:

(a/2)[1 0 1] = (a/6)[2 1 1] + (a/6)[1 −1 2].

Both vectors on the right are perpendicular to [1 −1 −1], so they lie in the glide plane. In the order screw, in-plane edge, normal, the parts are

first partial: b/2, b/6, √2 b/6
second partial: 0, b/3, √2 b/3
sum: b/2, b/2, b/√2

Each partial has length a/√6 = b/√3. The first makes an angle with the line whose cosine is (b/2)/(b/√3) = √3/2, so it is a 30° partial. The second has no screw part and is a 90° partial. Splitting spreads the core but leaves the total components unchanged.

The width can be estimated from a force balance. Let X run along the glide plane, across the line, and Y along the plane's normal. An edge dislocation of strength B has the isotropic displacement field

u_X = (B/2π)[θ + XY/(2(1 − ν)r²)]
u_Y = −(B/2π)[(1 − 2ν) ln r/(2(1 − ν)) + (X² − Y²)/(4(1 − ν)r²)]

where r and θ are polar coordinates. On the glide plane, Y = 0, the two derivatives that make up the shear strain are

∂u_X/∂Y = (B/2πX)[1 + 1/(2(1 − ν))]
∂u_Y/∂X = −(B/2πX)(1 − 2ν)/(2(1 − ν))

Over the common denominator 2(1 − ν), their sum has the numerator 2(1 − ν) + 1 − (1 − 2ν) = 2. Multiplying by the shear modulus μ gives the shear stress μB/[2π(1 − ν)X].

The force per length on the second partial is this stress times its own edge part. The screw part of the first partial does not push on it, because a screw's stress in the glide plane acts along the line, where the second partial has no component. The edge parts are

first: √(b²/36 + 2b²/36) = b/(2√3)
second: b/√3

and their product is b²/6. The stacking fault pulls the partials together with a force per length equal to its energy per area, γ. Equating the two forces gives the width w:

w = μb²/[12π(1 − ν)γ].

With the silicon value b = 0.3840 nm and the rough inputs μ = 60 GPa, ν = 0.25 and γ = 0.06 J/m², this gives w ≈ 5 nm. It is an estimate for an isolated dislocation without applied stress, and it leaves out film stress, neighbouring lines and a nearby surface. The film stress is not a small omission while the film is still strained. At the full misfit the stress is about 1.4 GPa, and it pushes the 30° and 90° partials along the glide plane with about 0.075 and 0.15 N/m, against γ = 0.06 N/m. This would change the width to roughly 3 or 14 nm, depending on the order of the partials, so the 5 nm applies to a nearly relaxed film. At this width the core is not a sharp line on the scale of the 23 nm spacing, but a circuit enclosing both partials still finds b/2, b/2 and b/√2.

The remaining digits are in the numerical output below.

Computed values

```
GEOMETRY
shortest vectors: screw 2, 90-degree 2, 60-degree 8
screw / b = 0.500000
in-plane edge / b = 0.500000
normal / b = 0.707107
total edge / b = 0.866025
glide plane to (001) = 54.736 degrees
relieving variants = 4
(111) interface counterexample, screw, in-plane edge, normal / b = 0.5000, 0.8660, 0.0000
ROW OF DISLOCATIONS: jump of mean gradient times p / component
stretch from in-plane edge = 0.99998
stretch from normal part = 0.00000
stretch from screw part = 0.00000
tilt from normal part = 1.00000
shear from screw part = 0.99999
EXAMPLE: relaxed Si0.8Ge0.2 on Si(001), rough inputs
a(Si) = 0.5431 nm, a(Ge) = 0.5658 nm, Ge fraction = 0.20
a(film) = 0.54764 nm
misfit = 0.836 %
Si: b = 0.3840 nm
Si: screw = 0.1920 nm, in-plane edge = 0.1920 nm, normal = 0.2716 nm
film: b = 0.3872 nm
film: screw = 0.1936 nm, in-plane edge = 0.1936 nm, normal = 0.2738 nm
spacing, 60-degree lines = 23.16 nm
spacing from plane count over 1 mm = 23.16 nm
spacing, 90-degree lines = 46.32 nm
tilt if all normal parts have one sign = 0.677 degrees
NEGLECTED EFFECTS, rough inputs
bowing parameter = 0.0027 nm, misfit with bowing = 0.756 %
spacing with bowing = 25.58 nm (+10.4 %)
mean expansion Si, Ge = 3.6e-06, 6.7e-06 per K
temperatures = 300 K, 800 K
misfit added at growth = 0.031 % (3.7 % of the misfit)
growth of b by heating Si = 0.18 %
spacing at 90 % relaxation = 25.74 nm
normal part, coherent film against Si = +1.40 %
Poisson ratio = 0.25, shear modulus = 60 GPa, fault energy = 0.06 J/m^2
partials: angles to line = 30 and 90 degrees
width of split core = 5.2 nm
```
